# Hall Factor of a Two-Dimensional Gas Scattered by Charged Impurities

## Problem

Electrons of charge $-e$ and sheet density $n$ move in a plane in one isotropic band, $E=\hbar^2k^2/2m$. Single charges of sheet density $n_i$ lie at random in the same plane, and the surroundings have uniform permittivity $\varepsilon$. The electrons are nondegenerate, they do not screen the charges, and each charge scatters independently and weakly enough for the Born approximation.

A weak magnetic field $B$ is applied normal to the plane. The Hall coefficient is written $|R_H|=r/(ne)$, which defines the Hall factor $r$.

1. Find the relaxation time $\tau(E)$ and the value of $r$.
2. Evaluate the mobility and the apparent density $1/(e|R_H|)$ for $T=300$ K, $m=0.17\,m_e$, $\varepsilon=20\,\varepsilon_0$, $n_i=10^{12}$ cm$^{-2}$ and $n=10^{11}$ cm$^{-2}$. These are rough values for monolayer InSe between thick HfO$_2$ layers.
3. Decide how far the answer can be trusted for such a channel.

## First estimate by scaling

An electron of wavenumber $k$ exchanges wavenumbers of order $k$, for which the Coulomb potential is of order $e^2/(\varepsilon k)$. The golden rule, with density of states $m/(2\pi\hbar^2)$ per spin, gives

$$\frac1\tau\sim\frac{2\pi}{\hbar}\,n_i\left(\frac{e^2}{\varepsilon k}\right)^2\frac{m}{2\pi\hbar^2}=\frac{n_i m e^4}{\varepsilon^2\hbar^3k^2},\qquad \tau\sim\frac{2\varepsilon^2\hbar E}{n_ie^4}.$$

Fast electrons scatter less, and $\tau\propto E$.

The drift velocity of a carrier is proportional to $\tau$. The magnetic field turns it through an angle of order $(eB/m)\tau$, so the sideways current goes as $\tau^2$. Dividing by the square of the conductivity suggests

$$r\approx\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}=1+\frac{\text{variance of }\tau}{\langle\tau\rangle^2}.$$

With $x=E/kT$, carriers count in proportion to their number, $e^{-x}$, and to $v^2\propto x$. The weight $xe^{-x}$ peaks at $x=1$, where the second derivative of its logarithm is $-1$. A Gaussian fitted to the peak has mean 1 and variance 1, so the estimate is $r\approx2$.

## Exact solution of the model

**Potential.** The transform of $e^2/(4\pi\varepsilon\rho)$ over the plane is

$$V(q)=\frac{e^2}{4\pi\varepsilon}\,2\pi\int_0^\infty J_0(q\rho)\,d\rho=\frac{e^2}{2\varepsilon q}.$$

To obtain the integral, insert a factor $e^{-s\rho}$ and write $J_0$ as the angular average of $e^{iq\rho\cos\alpha}$. The $\rho$ integral leaves the average of $1/(s-iq\cos\alpha)$, which is $1/\sqrt{s^2+q^2}$ and tends to $1/q$ as $s\to0$. The sign of the impurity charge drops out of $V^2$.

**Relaxation time.** In area $A$, one impurity has matrix element $V(q)/A$, and the rates of $n_iA$ uncorrelated impurities add. Spin is conserved, so the sum over final states is $A\int k'dk'd\varphi/(2\pi)^2$, with $k'dk'=m\,dE'/\hbar^2$. The rate per unit scattering angle is therefore

$$w(\varphi)=\frac{2\pi}{\hbar}\,n_iV^2\,\frac{m}{(2\pi)^2\hbar^2}=\frac{n_im}{2\pi\hbar^3}V(q)^2.$$

A field disturbs the distribution as $\cos\theta$ or $\sin\theta$, where $\theta$ is the direction of motion. Since $w$ is even, collisions remove $e^{i\theta}$ at the rate

$$\int w(\varphi)\left(1-e^{i\varphi}\right)d\varphi=\int w(\varphi)(1-\cos\varphi)\,d\varphi\equiv\frac1\tau.$$

Elastic scattering gives $q^2=2k^2(1-\cos\varphi)$, so

$$V^2(1-\cos\varphi)=\frac{e^4}{4\varepsilon^2q^2}\,\frac{q^2}{2k^2}=\frac{e^4}{8\varepsilon^2k^2}.$$

The angle has disappeared, and the integral over $\varphi$ gives $2\pi$:

$$\frac1\tau=\frac{n_ime^4}{8\varepsilon^2\hbar^3k^2},\qquad \boxed{\tau(E)=\frac{16\,\varepsilon^2\hbar E}{n_ie^4}}$$

The second form uses $k^2=2mE/\hbar^2$, which cancels the mass.

**Currents.** Let $\omega=eB/m$. The force $-e\,\mathbf v\times\mathbf B$ gives $\dot v_x=-\omega v_y$ and $\dot v_y=\omega v_x$, so $\dot\theta=\omega$. For an electric field $F$ along $x$, the distribution is $f_0+g$ with $\partial f_0/\partial E=-f_0/kT$. To first order in $F$,

$$\frac g\tau+\omega\frac{\partial g}{\partial\theta}=-\frac{eFv}{kT}f_0\cos\theta.$$

Put $g=-(eFvf_0/kT)(a\cos\theta+b\sin\theta)$. The two harmonics require $a/\tau+\omega b=1$ and $b/\tau-\omega a=0$, so

$$a=\frac{\tau}{1+\omega^2\tau^2},\qquad b=\frac{\omega\tau^2}{1+\omega^2\tau^2}.$$

In the current $-e\sum\mathbf v g$, the angular average of $\cos^2\theta$ or $\sin^2\theta$ is $\tfrac12$. The density of states is constant, so energies are distributed as $e^{-x}dx$, and $v^2=2kTx/m$. Thus

$$\sigma_{xx}=\frac{ne^2}{m}\langle a\rangle,\quad \sigma_{yx}=\frac{ne^2}{m}\langle b\rangle,\quad \langle f\rangle=\int_0^\infty f\,xe^{-x}dx,$$

where the weight is already normalized. By isotropy $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{xy}=-\sigma_{yx}$. Setting $j_y=0$ gives $F_y=-(\sigma_{yx}/\sigma_{xx})F_x$, and then

$$R_H=\frac{F_y}{j_xB}=-\frac{\sigma_{yx}}{B(\sigma_{xx}^2+\sigma_{yx}^2)}\;\xrightarrow{B\to0}\;-\frac{1}{ne}\frac{\langle\tau^2\rangle}{\langle\tau\rangle^2}.$$

The minus sign belongs to electrons.

**Averages.** For $\tau\propto E^p$, the integrals are gamma functions:

$$r=\frac{\Gamma(2+2p)}{\Gamma(2+p)^2}.$$

Here $p=1$, so $\langle x\rangle=2$, $\langle x^2\rangle=6$ and

$$\boxed{r=\frac{6}{2^2}=\frac32}$$

In a classically strong field, $\langle b\rangle\to1/\omega$ while $\langle a\rangle\to\langle1/\tau\rangle/\omega^2$ becomes negligible. Then $|R_H|\to1/(ne)$ and $r\to1$. The factor $3/2$ thus belongs to the weak-field regime. For the channel of part 2 the strong-field limit is only formal: $\hbar\omega$ exceeds $kT$ above about 38 T, where the classical $r$ is still above 1.1, so Landau quantization sets in first.

**Numbers.** With $kT=25.85$ meV, $\tau(kT)=33.3$ fs and $\langle\tau\rangle=2\tau(kT)=66.5$ fs. The drift mobility is

$$\mu=\frac{e\langle\tau\rangle}{m}=688\ \text{cm}^2/\text{Vs}.$$

The Hall mobility is $1.5\times688\approx1032$ cm$^2$/Vs. The apparent density is $10^{11}/1.5=6.67\times10^{10}$ cm$^{-2}$, one third below the true one. A separate numerical solution of the Boltzmann equation, made on a grid of angles directly from $w(\varphi)$, also gives 688 cm$^2$/Vs and $r=1.5$.

## Comparison of the two

Scaling found the correct power of energy, but its $\tau$ is too short by a factor of 8. A factor of 4 comes from the $\tfrac12$ in $V(q)$, squared. The other 2 comes from $(1-\cos\varphi)/q^2=1/(2k^2)$, where scaling used $1/k^2$.

The estimate $r\approx2$ is one third too high. The weight $xe^{-x}$ has a long tail, which moves the mean from 1 to 2 and the variance from 1 to $6-4=2$. The relative variance is therefore $2/4$, where the peak estimate gave $1/1$.

## Where the linear law fails

The Coulomb problem in the plane can be solved without the Born approximation. Let $\eta=me^2/(4\pi\varepsilon\hbar^2k)=\sqrt{Ry^*/E}$, where $Ry^*$ is the effective Rydberg energy, and let $s=+1$ for repulsion and $-1$ for attraction. With angular momentum $\ell\ge0$, $\nu=\ell+\frac12$ and radial function $u_\ell/\sqrt\rho$,

$$-u_\ell''+\left[\frac{\nu(\nu-1)}{\rho^2}+\frac{2s\eta k}{\rho}\right]u_\ell=k^2u_\ell.$$

Define $W=\nu/\rho+s\eta k/\nu$. Up to the same constant, the bracket is $W^2+W'$, and for $\ell+1$ it is $W^2-W'$. The operator on the left therefore factorizes as $(-d/d\rho-W)(d/d\rho-W)$, and $(d/d\rho-W)u_\ell$ solves the equation for $\ell+1$. It is the regular solution, because its two lowest powers of $\rho$ cancel at the origin.

Far away, $u_\ell\propto\sin\chi$ and the operator gives $k[\cos\chi-(s\eta/\nu)\sin\chi]$, which is proportional to $\cos[\chi+s\arctan(\eta/\nu)]$. Successive phase shifts hence differ by $\delta_{\ell+1}-\delta_\ell=s\arctan(\eta/\nu)$.

The scattering amplitude is, up to a phase, $(2\pi k)^{-1/2}\sum_\ell(e^{2i\delta_\ell}-1)e^{i\ell\varphi}$. Weighting its square by $1-\cos\varphi$ couples neighbouring $\ell$ and gives the transport cross-section (a length in two dimensions)

$$\frac{1}{2k}\sum_\ell\left|e^{2i\delta_{\ell+1}}-e^{2i\delta_\ell}\right|^2=\frac2k\sum_{\ell=-\infty}^{\infty}\frac{\eta^2}{(\ell+\frac12)^2+\eta^2}=\frac{2}{k}\,\pi\eta\tanh\pi\eta.$$

The last step is the partial-fraction series of $\tanh$. For small $\pi\eta$ this becomes $2\pi^2\eta^2/k$, which multiplied by $n_i\hbar k/m$ reproduces the Born rate. In general,

$$\tau=\tau_{\rm Born}\,\frac{\pi\eta}{\tanh\pi\eta}.$$

The linear law needs $\pi\eta\ll1$. In the opposite limit, $\eta\propto E^{-1/2}$ gives $\tau\propto E^{1/2}$ and $r=\Gamma(3)/\Gamma(5/2)^2=32/(9\pi)\approx1.13$.

For the example, $Ry^*=5.8$ meV, so at $E=2kT$ one has $\pi\eta=1.05$ and $\tau$ is 1.34 times the Born value. Averaging over energy gives $r=1.30$. The Born condition is not met here, even with the high permittivity of HfO$_2$.

## The real channel

Each of the following values changes one assumption of the Born model and keeps the others.

- **Layer permittivity: $r=1.32$.** Take a layer of thickness $d=0.8$ nm and relative permittivity $\kappa_s=10$ in surroundings of $\kappa=20$, with both charges at mid-plane. Inside, the potential is $\phi_0(\cosh qz-Y\sinh q|z|)$, and outside it decays as $e^{-q|z|}$. Matching at $d/2$ gives $Y=(\kappa+\kappa_st)/(\kappa_s+\kappa t)$ with $t=\tanh(qd/2)$, and Gauss's law gives $V=e^2/(2\varepsilon_0\kappa_sqY)$. Large $q$ is less weakened by the oxide, so $\tau$ rises more slowly with energy. The value depends on placing the electron at mid-plane: an electron spread over the layer as $\cos^2(\pi z/d)$ feels less of the large-$q$ potential and gives $r=1.40$.
- **Screening: $r=1.46$.** A potential energy $U$ changes the density by $-nU/kT$, so $U=V-(nV/kT)U$ and $U=V/(1+nV/kT)$. This linear form assumes $|U|\ll kT$.
- **Fermi statistics: $r=1.49$.** The density is small beside $mkT/\pi\hbar^2=1.8\times10^{12}$ cm$^{-2}$.
- **Phonons: $r=1.18$.** An assumed phonon mobility of 1000 cm$^2$/Vs is represented by an energy-independent rate, which limits the long relaxation times of fast electrons. The result depends on this value: 300 cm$^2$/Vs would give $r=1.07$. Polar optical phonons of the layer and the oxide have energy-dependent rates, which this estimate does not describe.
- **Nonparabolic band: $r=1.41$.** The band is $E(1+E/E_g)=\hbar^2k^2/2m$ with $E_g=2$ eV, without changes in the wave-function overlap.
- **A field of 1 T: $r=1.49$.** Here $\mu B=0.07$.

Layer permittivity, screening and phonons together give $r=1.15$ and a mobility of about 280 cm$^2$/Vs, still in the Born approximation. Both depend on the assumed phonon mobility: 300 cm$^2$/Vs in place of 1000 would give $r=1.07$ and about 160 cm$^2$/Vs, and 100 cm$^2$/Vs would give $r=1.02$ and about 76 cm$^2$/Vs. With the values assumed here, phonons move $r$ furthest of the single changes. If the true factor were 1.15, using $3/2$ to convert a measured $R_H$ would overstate the density by $1.5/1.15-1\approx30\%$. The Born approximation itself shifts these numbers. Phase shifts for the same screened layer potential, with the phonon mobility of 1000 cm$^2$/Vs, give $r\approx1.04$ and roughly 460 cm$^2$/Vs for repulsive charges, and $r\approx1.05$ and roughly 330 cm$^2$/Vs for attractive ones. The overstatement would then exceed 40%.

Further limits remain. At $E=2kT$ the momentum-relaxation width $\hbar/\tau$ is $0.38\,kT$, so treating collisions as separate events is itself rough. The total collision rate also counts small-angle scattering and is much larger: with the linear screening above, the Born approximation gives it a width of about $7\,kT$. Even after this screening, the random charges give the potential energy a spread of about $kT$ across the plane (half the width of the central 68% of values), and its median change is about half of $kT$, its mean change close to $kT$, over 10 nm, the distance $n_i^{-1/2}$ between charges. Linear screening and a uniform electron density are therefore both doubtful. The impurities also outnumber the electrons ten to one, which describes a gated channel near threshold. Charges inside the oxide, out of the plane, are not included. Attractive charges can also bind electrons: an isolated one in the uniform medium has its ground state at $-4Ry^*=-23$ meV, comparable with $kT$ (about $-19$ meV with the linear screening above, and about $-42$ meV in the unscreened mid-plane layer potential), and $n$ must then mean the density of free electrons only. For this channel at room temperature, $3/2$ is the ideal limit of in-plane Born scattering and not a calibration constant. The inputs and main results are collected in the numerical output below.

## Computed values

```
INPUTS (rough: monolayer InSe in HfO2)
temperature: 300 K
mass / free mass: 0.17
permittivity of surroundings: 20
permittivity of layer: 10
layer thickness: 0.8 nm
impurity density: 1e+12 cm^-2
electron density: 1e+11 cm^-2
phonon mobility: 1000 cm2/Vs
band gap: 2 eV
IDEAL MODEL
kT: 25.85 meV
tau at E = kT: 33.26 fs
tau at E = 2kT: 66.52 fs
<E>/kT: 2
<E^2>/(kT)^2: 6
Hall factor, energy averages: 1.5
Hall factor, Boltzmann solution: 1.5
Hall factor, strong-field limit run: 1
drift mobility: 688.2 cm2/Vs
drift mobility, Boltzmann: 688.2 cm2/Vs
Hall mobility: 1032 cm2/Vs
apparent density n/r: 6.667e+10 cm^-2
|R_H|: 9362 m2/C
SIZE OF NEGLECTED EFFECTS
effective Rydberg: 5.782 meV
pi*eta at E = 2kT: 1.051
tau/tau_Born at E = 2kT: 1.343
r beyond Born: 1.3
r, strong Coulomb limit: 1.132
wavenumber k at E = 2kT: 0.4803 nm^-1
screening wavenumber: 0.0175 nm^-1
r with screening: 1.462
thermal density m kT/(pi hbar^2): 1.836e+12 cm^-2
r with Fermi statistics: 1.49
r with layer permittivity: 1.322
r with phonons: 1.182
r with nonparabolic band: 1.406
mobility times field at 1 T: 0.06882
r at 1 T: 1.492
hbar/(tau kT) at E = 2kT: 0.3828
r, layer + screening + phonons: 1.149
mobility, same three effects: 277.5 cm2/Vs
```
